# Temperature Limit for Inhibitor Loss During a Purge in Area-Selective Deposition

## Problem

In one form of area-selective atomic layer deposition, a layer of inhibitor molecules covers the part of a surface on which no film should grow. After the inhibitor has been dosed, the reactor is purged with inert gas. The wafer stays hot during the purge, so some of the inhibitor desorbs.

Take desorption to be first order, with a barrier \(E=1.5\) eV and a prefactor \(\nu=10^{13}\ \mathrm{s^{-1}}\), both constant. The purge lasts \(t=10\) s at a fixed temperature \(T\), and desorbed molecules do not return. "Loss" means the fraction of the molecules present at the start of the purge that have left by its end.

1. Find the loss as a function of \(T\), and show that it does not depend on the starting coverage.
2. Show that the loss stays within one percent if and only if \(T\) is below about 473 K.
3. How fast does the loss grow with temperature near this limit, and how does the limit change with the barrier?
4. What happens if ten such purges follow one another without a new inhibitor dose?
5. Estimate how far the limit moves when (a) the prefactor is \(10^{15}\ \mathrm{s^{-1}}\), (b) the barriers have a Gaussian spread of standard deviation 0.05 eV, (c) repulsion between neighbours lowers the barrier by 0.10 eV at full coverage, (d) half of the desorbed molecules return to the surface.

## Solution

### 1. The loss in one purge

Let \(\theta\) be the coverage, that is, the number of adsorbed molecules divided by the number in a full layer. First-order desorption means that each molecule leaves with the same probability per unit time, \(k\), whatever its neighbours do. Hence

\[
\frac{d\theta}{dt'}=-k\theta,\qquad k=\nu\exp\!\left(-\frac{E}{k_BT}\right),
\]

where \(t'\) is the time since the purge began and \(k_B\) is the Boltzmann constant. The minus sign expresses that coverage decreases. Since \(T\) is fixed, \(k\) is constant. Dividing by \(\theta\) and integrating from \(0\) to \(t\) gives

\[
\int_{\theta_0}^{\theta(t)}\frac{d\theta}{\theta}=-k\int_0^t dt'
\quad\Rightarrow\quad
\ln\frac{\theta(t)}{\theta_0}=-kt
\quad\Rightarrow\quad
\theta(t)=\theta_0e^{-kt}.
\]

The loss is therefore

\[
F=\frac{\theta_0-\theta(t)}{\theta_0}=1-e^{-kt}.
\]

The starting coverage \(\theta_0\) has cancelled. This depends on the order of the process. If molecules had to leave in pairs, with \(d\theta/dt'=-k\theta^2\), integration would give \(1/\theta(t)=1/\theta_0+kt\), and so

\[
F_2=1-\frac{1}{1+k\theta_0t}=\frac{k\theta_0t}{1+k\theta_0t},
\]

which does depend on \(\theta_0\). For \(kt=0.01005\), the second-order loss is 0.995 % from a full layer but 0.301 % from a coverage of 0.3. The first-order loss is 1.000 % in both cases.

### 2. The temperature limit

Let \(f=0.01\) be the allowed loss. The condition \(F\le f\) reads

\[
1-e^{-kt}\le f
\quad\Longleftrightarrow\quad
e^{-kt}\ge 1-f
\quad\Longleftrightarrow\quad
kt\le-\ln(1-f).
\]

The last step takes the logarithm, which is an increasing function, and then multiplies by \(-1\), which reverses the inequality. The right-hand side is positive because \(1-f<1\). Now insert the rate constant and divide by \(\nu t>0\):

\[
\exp\!\left(-\frac{E}{k_BT}\right)\le\frac{-\ln(1-f)}{\nu t}.
\]

Taking the logarithm and multiplying by \(-1\) once more gives

\[
\frac{E}{k_BT}\ge L,\qquad
L=\ln\frac{\nu t}{-\ln(1-f)} .
\]

If \(L>0\), multiplying by \(T\) and dividing by \(L\) keeps the direction of the inequality:

\[
\boxed{\,T\le T_{\max}=\frac{E}{k_BL}\,}
\]

Every step is an equivalence, so the condition is both necessary and sufficient. If \(L\) were zero or negative, the condition \(E/(k_BT)\ge L\) would hold at every temperature: the purge would be so short that even the largest possible rate, \(\nu\), could not remove more than the fraction \(f\). The present case is far from that.

For the given values,

\[
-\ln(0.99)=0.0100503,\qquad \nu t=10^{13}\ \mathrm{s^{-1}}\times10\ \mathrm{s}=10^{14},
\]

\[
L=\ln\frac{10^{14}}{0.0100503}=36.836,
\]

\[
T_{\max}=\frac{1.5\ \mathrm{eV}}{(8.61733\times10^{-5}\ \mathrm{eV/K})\times36.836}=472.5\ \mathrm{K}.
\]

This is 473 K to the nearest kelvin, or about 199 °C. The rounding is upward, so 473 K itself lies just outside the allowed range: the loss is 0.96 % at 472 K and 1.04 % at 473 K. Integrating the rate equation numerically and searching for the temperature of one percent loss also gives 472.54 K, in agreement with the formula.

The largest allowed rate constant is \(0.0100503/(10\ \mathrm{s})=1.005\times10^{-3}\ \mathrm{s^{-1}}\). The mean time a molecule stays on the surface is \(\int_0^\infty e^{-kt'}dt'=1/k\), here 995 s. To lose at most one percent, the layer must have a mean residence time of at least about a hundred times the purge time.

For small \(f\), \(-\ln(1-f)\approx f\). This shortcut gives 472.48 K instead of 472.54 K, a negligible difference, because the allowed loss enters through a logarithm.

### 3. Sensitivity to temperature and barrier

When \(kt\ll1\), \(F\approx kt\), so the loss follows the rate constant. From \(\ln k=\ln\nu-E/(k_BT)\),

\[
\frac{d\ln F}{dT}\approx\frac{d\ln k}{dT}=\frac{E}{k_BT^2}.
\]

The loss thus grows by a factor \(e\) for a temperature rise of about

\[
\Delta T=\frac{k_BT^2}{E}.
\]

At the limit, \(E/k_B=LT_{\max}\), and therefore

\[
\Delta T=\frac{T_{\max}}{L}=\frac{472.5\ \mathrm{K}}{36.836}=12.8\ \mathrm{K}.
\]

A wafer 5 K hotter than the limit loses 1.47 %, close to the estimate \(e^{5/12.8}\approx1.48\) times one percent. Over wider intervals the full formula is needed:

| Temperature (K) | Loss in 10 s (%) |
|---:|---:|
| 423 | 0.013 |
| 448 | 0.13 |
| 473 | 1.04 |
| 498 | 6.4 |
| 523 | 30 |

The factor by which the loss grows per 25 K falls towards the bottom of the table, for two reasons contained in the formulas. The step \(\Delta T\) increases as \(T^2\), and \(1-e^{-kt}\) falls below \(kt\) as the layer empties.

At fixed \(\nu\), \(t\) and \(f\), the number \(L\) is fixed, so \(T_{\max}\) is proportional to \(E\). Raising the barrier from 1.5 to 1.6 eV raises the limit to \(472.5\ \mathrm{K}\times1.6/1.5=504\ \mathrm{K}\). An error of 0.1 eV in the barrier thus matters far more than the choice between 472 and 473 K.

### 4. Ten purges without a new dose

A fraction \(e^{-kt}\) of the molecules survives each purge, whatever the coverage at its start. After \(n\) purges the surviving fraction is \((e^{-kt})^n=e^{-nkt}\). At the limit, \(e^{-kt}=0.99\), and the total loss after ten purges is

\[
1-0.99^{10}=0.0956,
\]

or 9.56 %. To keep the total within one percent, replace \(t\) by \(nt=100\) s. This adds \(\ln10\) to \(L\) and lowers the limit to 444.7 K.

In this model the relevant time is the whole time the layer spends hot between two inhibitor doses. Precursor and reactant steps count as well as purges, even if they do nothing else to the inhibitor.

### 5. How far the assumptions move the limit

Each change below is made alone, with the other parameters at their original values.

**(a) Prefactor.** In transition-state theory the natural scale of \(\nu\) is \(k_BT/h\), where \(h\) is the Planck constant. At the limit this is \(9.85\times10^{12}\ \mathrm{s^{-1}}\), close to the assumed \(10^{13}\ \mathrm{s^{-1}}\). A molecule that gains much entropy on its way off the surface has a larger prefactor. With \(\nu=10^{15}\ \mathrm{s^{-1}}\), \(L\) grows by \(\ln100\) and the limit falls to 420 K. This comparison holds the barrier fixed. If the barrier was deduced from a measured rate by assuming a prefactor, the two must be changed together so that the measured rate is preserved.

**(b) Spread of barriers.** Let the barrier be \(E+u\), with \(u\) distributed as a Gaussian of mean zero and standard deviation \(\sigma\). The mean rate constant contains the average

\[
\left\langle e^{-u/k_BT}\right\rangle
=\int_{-\infty}^{\infty}\frac{du}{\sqrt{2\pi}\,\sigma}
\exp\!\left(-\frac{u^2}{2\sigma^2}-\frac{u}{k_BT}\right).
\]

Completing the square,

\[
-\frac{u^2}{2\sigma^2}-\frac{u}{k_BT}
=-\frac{1}{2\sigma^2}\left(u+\frac{\sigma^2}{k_BT}\right)^2+\frac{\sigma^2}{2(k_BT)^2}.
\]

The shifted Gaussian integrates to one, which leaves

\[
\left\langle e^{-u/k_BT}\right\rangle=\exp\!\left[\frac{\sigma^2}{2(k_BT)^2}\right].
\]

With \(\sigma=0.05\) eV and \(k_BT=0.0407\) eV, this factor is 2.13. Weakly bound molecules raise the mean rate by more than strongly bound ones lower it. Multiplying \(kt=0.01005\) by 2.13 gives 2.14 %, an upper bound on the loss because \(1-e^{-x}\le x\). Averaging \(1-e^{-kt}\) itself over the barriers gives 2.04 %. The one-percent limit moves to 463 K. This applies to a freshly dosed layer; later purges begin with some of the weakly bound molecules already gone.

**(c) Repulsion.** Suppose 1.5 eV is the barrier at low coverage, and at coverage \(\theta\) it is \(E-w\theta\) with \(w=0.10\) eV. A full layer then starts with a barrier of 1.400 eV. After one percent loss, the barrier is \(1.5-0.10\times0.99=1.401\) eV. Since \(T_{\max}\) is proportional to the barrier, the limit must lie between

\[
472.54\ \mathrm{K}\times\frac{1.400}{1.5}=441.0\ \mathrm{K}
\quad\text{and}\quad
472.54\ \mathrm{K}\times\frac{1.401}{1.5}=441.4\ \mathrm{K}.
\]

Numerical integration gives 441.2 K. For a nearly full layer, the barrier to use is the one that applies at full coverage.

**(d) Return to the surface.** If each desorbed molecule returns with a constant probability \(p\), the net rate constant is \((1-p)k\). The condition becomes \((1-p)kt\le-\ln(1-f)\), which is the original one with \(\nu\) replaced by \((1-p)\nu\). For \(p=0.5\), \(L\) decreases by \(\ln2\) and the limit rises to 481.6 K. Neglecting return is therefore the cautious choice.

### The model beside a real process

The parameters are round values chosen for illustration, not data for a particular inhibitor. A real layer can have several binding configurations and interacting neighbours, and then one constant barrier does not describe it. For the strengths chosen above, this lowers the limit by about 10 K (spread) or 31 K (repulsion), while the larger prefactor lowers it by about 53 K. These shifts were found one at a time. If all three changes applied together, the limit would fall by about 90 K. A design based on 473 K therefore needs a margin of tens of kelvin, possibly more than any single shift suggests, unless these properties are known for the layer in use.

The limit also concerns thermal desorption alone. Precursor molecules may displace the inhibitor or react with it, and the inhibitor may decompose on the surface. Staying below \(T_{\max}\) keeps the desorption loss within one percent under the stated assumptions, but does not by itself guarantee selective growth. Most of the computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Barrier E: 1.50 eV
Prefactor nu: 1.0e+13 1/s
Purge time t: 10.0 s
Allowed loss f: 1.00 %
Boltzmann constant: 8.617333e-05 eV/K
Largest allowed k*t = -ln(1-f): 0.0100503 (no unit)
Largest allowed rate constant: 1.00503e-03 1/s
Mean residence time at the limit: 995.0 s
Product nu*t: 1.0e+14 (no unit)
Logarithm L: 36.8363 (no unit)
Temperature limit, formula: 472.54 K
Temperature limit, integration and search: 472.54 K
Temperature limit in Celsius: 199.4 C
Temperature limit with -ln(1-f) replaced by f: 472.48 K
Thermal energy kB*T at the limit: 0.04072 eV
Loss in one purge at 423 K: 0.0134 %
Loss in one purge at 448 K: 0.1335 %
Loss in one purge at 472 K: 0.9587 %
Loss in one purge at 473 K: 1.0360 %
Loss in one purge at 498 K: 6.3926 %
Loss in one purge at 523 K: 29.6165 %
Temperature step for a factor e in small loss: 12.83 K
Limit for a barrier of 1.60 eV: 504.05 K
First-order loss at limit, start coverage 1.0: 1.0000 %
First-order loss at limit, start coverage 0.3: 1.0000 %
Second-order loss, same k, start coverage 1.0: 0.9950 %
Second-order loss, same k, start coverage 0.3: 0.3006 %
Neglected effects, each changed alone:
kB*T/h at the limit: 9.846e+12 1/s
Limit for prefactor 1e15 1/s: 420.0 K
Barrier spread, standard deviation: 0.05 eV
Mean rate factor from spread: 2.13 (no unit)
Loss with spread at the original limit: 2.04 %
Limit with barrier spread: 462.9 K
Barrier lowering at full coverage: 0.10 eV
Limit with this repulsion: 441.2 K
Return probability of desorbed molecules: 0.50 (no unit)
Limit with return to the surface: 481.6 K
Loss for a wafer 5 K above the limit: 1.47 %
Loss after 10 purges at the limit, no new dose: 9.56 %
Limit for 1 % total loss over 10 purges: 444.7 K
```
